# Double Passage Through a Curve Crossing: Interference and Optimal Speed

Two atoms approach, pass a point where two potential curves cross, turn round and pass it again on the way out. The problem is to find how likely they are to leave in a different electronic state, and which speed favours this most.

**Model.** States 1 and 2 are diabatic: each keeps its electronic character through the crossing. They are coupled by a constant real energy $V>0$. The nuclei follow a prescribed classical path, the same for both states. Let $q(t)$ be the distance travelled beyond the crossing point, so that $q>0$ between the two crossings. Near the crossing the energy difference is

$$D(t)=E_2-E_1=\Delta F\,q(t),$$

where $\Delta F>0$ is the difference of the diabatic forces. The speed at the crossing is $v$, equal on the way in and out. Atomic units with $\hbar=1$ are used, and $\hbar$ is restored in the main results. An energy common to both states changes only their common phase and may be subtracted.

## (a) One passage: the probability of staying

**Question.** Take the inward crossing at $t=0$ and set $D=\alpha t$, with $\alpha=\Delta F\,v$. The system starts in state 2. Find the probability $P$ that it is still in state 2 long after the crossing.

**Solution.** Subtracting $E_1$ from both energies gives

$$i\dot c_1=Vc_2,\qquad i\dot c_2=\alpha t\,c_2+Vc_1 .$$

Since $t$ appears linearly, a Fourier-type integral turns this into a first-order problem. Try

$$c_j(t)=\int_C f_j(\omega)\,e^{-i\omega t}\,d\omega .$$

The first equation holds if $f_1=Vf_2/\omega$. In the second, write $t\,e^{-i\omega t}=i\,\frac{d}{d\omega}e^{-i\omega t}$ and integrate by parts. If the integrand vanishes at the ends of $C$, then

$$\omega f_2=-i\alpha f_2'+\frac{V^2}{\omega}f_2
\quad\Rightarrow\quad
\frac{f_2'}{f_2}=\frac{i}{\alpha}\Big(\omega-\frac{V^2}{\omega}\Big).$$

With $\delta=V^2/\alpha$, the solution is

$$f_2=e^{i\omega^2/2\alpha}\,\omega^{-i\delta}.$$

For $\omega=re^{i\theta}$ the first factor has modulus $e^{-r^2\sin2\theta/2\alpha}$, which decays along $\theta=\pi/4$ and $\theta=5\pi/4$. Let $C$ come from infinity along $5\pi/4$, pass above the origin, and leave along $\pi/4$. The branch cut of $\omega^{-i\delta}$ lies on the negative imaginary axis, so $-\pi/2<\arg\omega<3\pi/2$.

The exponent can be rewritten as

$$\frac{i\omega^2}{2\alpha}-i\omega t=-\frac{i\alpha t^2}{2}+\frac{i(\omega-\alpha t)^2}{2\alpha}.$$

On the line $\omega=\alpha t+s\,e^{i\pi/4}$ the last term is $-s^2/2\alpha$, a Gaussian centred at $\omega=\alpha t$.

*Early times, $t\to-\infty$.* This line crosses the imaginary axis at $+i\alpha|t|$, above the origin, so $C$ can be moved onto it freely. The slowly varying factor $\omega^{-i\delta}$ is evaluated at the centre of the Gaussian:

$$c_2(t)\to\sqrt{2\pi\alpha}\,e^{i\pi/4}e^{-i\alpha t^2/2}(\alpha t)^{-i\delta}.$$

The extra factor $V/\omega\approx V/\alpha t$ makes $c_1\to0$. The solution therefore starts in state 2, as required. Here $\alpha t=\alpha|t|e^{i\pi}$, so $(\alpha t)^{-i\delta}=(\alpha|t|)^{-i\delta}e^{\pi\delta}$.

*Late times, $t\to+\infty$.* The line now crosses the imaginary axis below the origin, at $-i\alpha t$. Moving $C$ onto it leaves a loop that runs up the left side of the cut, round the origin and down the right side. The loop meets the line where the Gaussian is only $e^{-\alpha t^2}$, which is negligible. On the loop, $\omega=-iy$ and $e^{-i\omega t}=e^{-yt}$, so only $y\sim1/t$ matters. Its contribution to $c_2$ is of order $1/t$ and vanishes. The Gaussian gives the same expression for $c_2$ as before, now with $\arg(\alpha t)=0$ and no factor $e^{\pi\delta}$. Hence

$$\frac{c_2(T)}{c_2(-T)}\to e^{-\pi\delta},\qquad
P=e^{-2\pi\delta}=\exp\!\Big(-\frac{2\pi V^2}{\hbar\,\Delta F\,v}\Big).$$

This is the Landau–Zener formula. Fast passage or weak coupling gives $P\to1$. Slow passage gives $P\to0$: the system follows the adiabatic curve and changes its diabatic character.

## (b) One passage: the amplitude for changing

**Question.** Find the modulus and phase of $\beta=c_1(T)/c_2(-T)$ for large $T$.

**Solution.** At late times the Gaussian part of $c_1$ vanishes as $1/t$, but the loop survives because of the factor $V/\omega$. On the loop $e^{i\omega^2/2\alpha}\to1$. Put $u=-i\omega t$, so that $\omega=e^{i\pi/2}u/t$ and $d\omega/\omega=du/u$. Then

$$c_1=V e^{\pi\delta/2}t^{i\delta}\int e^u u^{-1-i\delta}\,du ,$$

where $\arg u$ runs from $\pi$ to $-\pi$, clockwise round the origin.

The same loop taken anticlockwise gives $\int e^uu^{-z}du=2\pi i/\Gamma(z)$. To see this for $\mathrm{Re}\,z<1$, collapse the loop onto the negative axis. The two sides give $(e^{i\pi z}-e^{-i\pi z})\int_0^\infty e^{-y}y^{-z}dy=2i\sin(\pi z)\,\Gamma(1-z)$, which equals $2\pi i/\Gamma(z)$ by the reflection formula. Both sides are analytic in $z$, so the result extends to $z=1+i\delta$. The clockwise direction adds a minus sign:

$$c_1(T)\to-\frac{2\pi i\,V e^{\pi\delta/2}\,T^{i\delta}}{\Gamma(1+i\delta)} .$$

For the modulus, use $|\Gamma(1+i\delta)|^2=\pi\delta/\sinh\pi\delta$ and $|c_2(-T)|^2=2\pi\alpha e^{2\pi\delta}$:

$$|\beta|^2=\frac{4\pi^2V^2e^{\pi\delta}}{2\pi\alpha e^{2\pi\delta}}\,\frac{\sinh\pi\delta}{\pi\delta}
=2e^{-\pi\delta}\sinh\pi\delta=1-P ,$$

as conservation of probability demands. For the phase, subtract $\arg c_2(-T)=\pi/4-\alpha T^2/2-\delta\ln(\alpha T)$:

$$\arg\beta=\frac{\alpha T^2}{2}+\delta\ln(\alpha T^2)-\frac{3\pi}{4}-\arg\Gamma(1+i\delta).$$

The terms that grow with $T$ belong to ordinary adiabatic motion. The adiabatic gap is $\sqrt{\alpha^2t^2+4V^2}$, and its integral from the crossing onwards is

$$G_T=\int_0^T\!\sqrt{\alpha^2t^2+4V^2}\,dt
=\frac T2\sqrt{\alpha^2T^2+4V^2}+\frac{2V^2}{\alpha}\,\mathrm{arsinh}\frac{\alpha T}{2V}.$$

For large $T$ the first term tends to $\alpha T^2/2+\delta$. The second tends to $2\delta\ln(\alpha T/V)=\delta\ln(\alpha T^2)-\delta\ln\delta$. Eliminating $T$ from $\arg\beta$, and using $-\arg\Gamma(1+i\delta)=\arg\Gamma(1-i\delta)$, gives

$$\arg\beta=G_T+\varphi_S-\pi,\qquad
\varphi_S=\frac\pi4+\delta(\ln\delta-1)+\arg\Gamma(1-i\delta).$$

The remainder $\varphi_S$ is the Stokes phase. It is $\pi/4$ for $\delta\to0$ and, by Stirling's formula, tends to zero for $\delta\to\infty$.

## (c) Two passages

**Question.** The path is symmetric about its turning point. Express the probability $W$ of a net change of diabatic state through $P$ and one phase $\Phi$.

**Solution.** Put the turning point at $t=0$ from now on, and subtract the mean energy:

$$H(t)=\begin{pmatrix}-D/2&V\\V&D/2\end{pmatrix},\qquad H(-t)=H(t).$$

Since $H$ is Hermitian with zero trace, the propagator of the inward half is unitary with determinant 1:

$$U=\begin{pmatrix}a&b\\-b^*&a^*\end{pmatrix},\qquad |a|^2+|b|^2=1 .$$

Cut the inward half into short steps, $U=e_N\cdots e_2e_1$ with $e_k=e^{-iH_k\,dt}$. Each $H_k$ is real and symmetric, so each $e_k$ is a symmetric matrix. The outward half meets the same Hamiltonians in reverse order, and its propagator is

$$e_1e_2\cdots e_N=(e_N\cdots e_2e_1)^{T}=U^{T}.$$

The complete propagator is $S=U^TU$. Its element from state 2 to state 1 is

$$S_{12}=U_{11}U_{12}+U_{21}U_{22}=ab-(ab)^*=2i\,\mathrm{Im}(ab).$$

Therefore $W=4|a|^2|b|^2\sin^2(\arg a+\arg b)$. Up to here no Landau–Zener approximation has been made.

At the turning point the states may be described in the adiabatic basis. This replaces $U$ by $R^TU$ with a real rotation $R$, and leaves $U^TU$ unchanged because $RR^T=1$. If the first crossing is complete before the turn, the adiabatic populations there have settled, and $|a|^2=P$, $|b|^2=1-P$. Then

$$W=4P(1-P)\sin^2\Phi,\qquad \Phi=\arg a+\arg b .$$

There are two ways to end in the other state: change at the first crossing and stay at the second, or stay and then change. Each has probability $P(1-P)$. The amplitudes have equal moduli, so their sum gives anything from zero to four times the probability of one path. Because $S$ is unitary, $|S_{21}|=|S_{12}|$, and the result does not depend on which state is the initial one.

## (d) The phase

**Question.** Express $\Phi$ through the energies along the path.

**Solution.** Long before the first crossing the two states acquire opposite phases, $a\to ae^{ix}$ and $b\to be^{-ix}$. These cancel in $ab$.

For the crossing itself, part (a) gives $U_{22}=\sqrt P$. Hence $a=U_{22}^*=\sqrt P$ has zero phase, while $b=\beta$. Part (a) subtracted $E_1$ and the present Hamiltonian subtracts the mean energy. The two choices differ by a factor $e^{i\alpha t^2/4}$ in the amplitudes, which is equal at $\pm T$ and drops out of the ratios.

From the end of the crossing to the turning point, the adiabatic state resembling state 1 is the lower one, with energy $-\frac12\sqrt{D^2+4V^2}$. Both $a$ and $b$ gain the phase $\frac12\int\sqrt{D^2+4V^2}\,dt$, so $ab$ gains twice that. This continues the integral $G_T$ up to the turning point. By symmetry, the integral from crossing to turning point is half the integral between the crossing times $t_1$ and $t_2$. The term $-\pi$ does not affect $\sin^2\Phi$, and

$$\Phi=\frac{1}{2\hbar}\int_{t_1}^{t_2}\sqrt{D(t)^2+4V^2}\,dt+\varphi_S .$$

This identification needs $D$ to be nearly linear in time while the transition takes place. The diabatic population goes from 10% to 90% of its final change in two to three times the longer of $1/\sqrt\alpha$ and $2V/\alpha$, and this interval must be short compared with $t_2-t_1$. The formula fails when the path turns close to the crossing, and it does not apply if the path turns before reaching it.

## (e) Phase average and optimal speed

**Question.** Average $W$ over the phase at fixed $P$. Find the largest average and the speed that gives it.

**Solution.** If $\Phi$ is spread uniformly over an interval $\pi$, then $\langle\sin^2\Phi\rangle=\frac12$ and

$$\overline W=2P(1-P)=\tfrac12-2\big(P-\tfrac12\big)^2 .$$

This is also the sum of the two path probabilities without interference. Its maximum is $\frac12$, at $P=\frac12$. Setting $2\pi V^2/(\hbar\Delta F v)=\ln2$ gives

$$v^*=\frac{2\pi V^2}{\hbar\,\Delta F\,\ln 2}.$$

Since $P$ rises steadily with $v$, this speed is unique. In terms of it, $P=2^{-v^*/v}$.

For $v\ll v^*$, provided the path still goes far enough beyond the crossing for the condition of part (d) to hold, $\overline W\approx2P$ is exponentially small: the system changes diabatic state at both crossings and returns to the original one. With a fixed stopping force the depth reached falls as $v^2$. A slow path then turns inside the coupling region, and this limit does not apply. For $v\gg v^*$, $1-P\approx(v^*/v)\ln2$ and $\overline W\approx2\ln2\,(v^*/v)$: the system mostly stays in its diabatic state twice. A net change needs one change and one stay, so an intermediate speed is best.

The bound of one half belongs to the average. A single trajectory with $P=\frac12$ and $\sin^2\Phi=1$ has $W=1$. Thus $v^*$ maximizes both $\overline W$ and the envelope $4P(1-P)$. The maxima of $W(v)$ for one family of trajectories generally lie elsewhere, because $\Phi$ also changes with $v$. The average is appropriate when the trajectories differ enough to spread $\Phi$ over many multiples of $\pi$ while $P$ hardly changes.

## (f) A worked example

**Question.** Take $V=0.001$ hartree, $\Delta F=0.005$ hartree/bohr, a reduced mass of 40000 electron masses and a constant stopping force of 0.025 hartree/bohr. Let $D=\Delta F\,q$ hold along the whole path. Find $v^*$, and find $W$ at that speed.

**Solution.** The optimal speed is

$$v^*=\frac{2\pi\times10^{-6}}{0.005\times0.6931}=1.813\times10^{-3}\ \text{a.u.},$$

or 3966 m/s. The kinetic energy at the crossing is $\frac12(40000)(1.813\times10^{-3})^2=0.0657$ hartree, or 1.79 eV. Dividing by the stopping force gives a depth of 2.63 bohr beyond the crossing. There the diabatic gap is $0.005\times2.63=0.0131$ hartree, well above $2V=0.002$ hartree.

The time between crossings is 5801 a.u. With $\alpha=9.06\times10^{-6}$ a.u., the time scales of part (d) are $1/\sqrt\alpha\approx330$ a.u. and $2V/\alpha\approx220$ a.u. The transition then takes about 750 a.u., so the crossings are well separated.

Here $\delta=\ln2/2\pi=0.1103$. The gap integral contributes 26.396 rad and the Stokes phase 0.495 rad, so $\Phi=26.891$ rad. Subtracting $8\pi=25.133$ leaves 1.758 rad. With $P=\frac12$,

$$W=4\cdot\tfrac12\cdot\tfrac12\,\sin^2(1.758)=0.965 .$$

Direct integration of the two-state equation gives 0.962. The numerical check also tests the single-passage phase, the step from half to full trajectory, and the phase average.

A small change of stopping force at the same crossing speed leaves $P$ unchanged but moves the phase:

| Stopping force (hartree/bohr) | $\Phi$ (rad) | $W$, integrated |
|---|---|---|
| 0.02435 | $28.274=9\pi$ | 0.0001 |
| 0.02367 | $29.845=9.5\pi$ | 0.9999 |

Lowering the force by 2.6% suppresses the change of state almost completely. Lowering it by 5.3% makes the change almost certain.

The average varies much more gently with speed. The next table lists values of the formula, which assume well separated crossings. With a stopping force of 0.025 hartree/bohr that assumption fails at $0.25\,v^*$, where the depth is 0.16 bohr and the gap at the turn, 0.0008 hartree, is below $2V$. It is marginal at $0.5\,v^*$, where the gap is 0.0033 hartree. At $0.5\,v^*$, halving the force brings the integrated average to 0.377. At $0.25\,v^*$ the average is still 0.124 with a force near 0.005 hartree/bohr and 0.119 near 0.0025 hartree/bohr. Such forces are no larger than $\Delta F$, so a path common to both states is then no longer a sensible picture. At $2\,v^*$ and $4\,v^*$ the depths are 10.5 and 42 bohr, far more than a linear $D$ can describe in a real collision.

| $v/v^*$ | $P$ | $2P(1-P)$ |
|---|---|---|
| 0.25 | 0.063 | 0.117 |
| 0.5 | 0.250 | 0.375 |
| 1 | 0.500 | 0.500 |
| 2 | 0.707 | 0.414 |
| 4 | 0.841 | 0.268 |

Integrated trajectories were averaged over the phase at 15 speeds between $0.67\,v^*$ and $1.49\,v^*$, by lowering the stopping force in 16 steps that spread the gap integral evenly over $2\pi$. The averages differ from $2P(1-P)$ by at most 0.0012, and a quartic fit in $\ln v$ peaks at $1.001\,v^*$ with height 0.4998. Starting the integration further from the crossing changes these values to 0.002, $0.999\,v^*$ and 0.5000. They agree with $v^*$ and $\frac12$, but their last digits are not significant.

A scan of $W$ over speed at fixed stopping force has its largest sampled value, 0.961, at $0.855\,v^*$. This is not a resolved maximum. If $V$ is neglected in the gap, the phase grows as $v^3$. Near $v^*$ it then advances by about 1.4 rad between neighbouring speeds of the scan, which are $0.0185\,v^*$ apart. That is too coarse to locate the peaks. In steps of $0.0005\,v^*$ the nearby peak lies at $0.8525\,v^*$ with $W=0.988$, and the highest between $0.8\,v^*$ and $1.2\,v^*$ lies at $0.9975\,v^*$ with $W=1.000$.

The model gives both states the same path. Here $\Delta F$ is 20% of the stopping force, so real nuclei would turn at noticeably different points on the two curves. The value 26.9 rad is therefore a property of the prescribed path and no prediction for a real collision. The model also leaves out tunnelling, the spreading of nuclear wave packets and loss of coherence between the crossings.

## Numbers as computed

```
coupling V: 0.0010 hartree
force difference dF: 0.0050 hartree/bohr
reduced mass: 40000 electron masses
common stopping force: 0.0250 hartree/bohr
optimal speed v*: 0.001813 a.u. = 3966 m/s
kinetic energy at crossing: 0.06574 hartree = 1.789 eV
depth beyond crossing at v*: 2.629 bohr
time between crossings at v*: 5801 a.u.
diabatic gap at turning point: 0.01315 hartree
delta = V^2/(dF v*): 0.11032 (no unit)
dynamical phase at v*: 26.3961 rad
Stokes phase at v*: 0.4950 rad
total phase at v*: 26.8912 rad
W at v*, formula: 0.9652
W at v*, propagated: 0.9619
P at v*, half trajectory propagated: 0.5011
destructive: stopping force 0.024349 hartree/bohr, phase 28.2743 rad, propagated W 0.00008
constructive: stopping force 0.023668 hartree/bohr, phase 29.8451 rad, propagated W 0.99993
speed/v*, P, phase average 2P(1-P) (no units):
  0.25  0.0625  0.1172
  0.50  0.2500  0.3750
  1.00  0.5000  0.5000
  2.00  0.7071  0.4142
  4.00  0.8409  0.2676
largest propagated phase average: 0.4998
its speed: 0.001815 a.u., ratio to v*: 1.0010
largest W in speed scan at fixed force: 0.9611 at speed/v* = 0.855
contour solution, relative error: 8.1e-08
single-passage P, largest error: 1.8e-05
Stokes phase, largest error: 1.8e-05 rad
half-to-full relation, largest error: 1.8e-14
W formula, largest error for 0.8 to 3 v*: 0.0137
phase average, largest error: 0.0012
```
